# Multimode Defect Luminescence Lineshapes from the Phonon Generating Function

## The result

A defect emits a photon of energy $E$ and leaves the net energy $x=E_{\rm ZPL}-E$ in lattice vibrations, where $E_{\rm ZPL}$ is the zero-phonon energy. For harmonic modes $k$ of energy $\varepsilon_k$, the normalised lineshape is

$$A(x)=\frac1{2\pi}\int_{-\infty}^{\infty}dt\,e^{ixt}G(t),\qquad
G(t)=\exp\sum_k S_k\big[(n_k+1)(e^{-i\varepsilon_kt}-1)+n_k(e^{i\varepsilon_kt}-1)\big].$$

Here $t$ is time in units of $\hbar$ divided by energy, $n_k=1/(e^{\varepsilon_k/k_BT}-1)$, and $S_k$ is the Huang–Rhys factor, which measures how far the minimum of mode $k$ moves. The area of $A$ is $G(0)=1$. At zero temperature the zero-phonon line has weight $e^{-S}$ with $S=\sum_kS_k$, and a single mode gives a Poisson distribution.

Four assumptions enter. Both electronic states have the same modes and mode energies. Only the minima are displaced. The transition dipole does not depend on the nuclear coordinates. The excited state reaches thermal equilibrium before it emits.

## One mode by hand

Take one mode with dimensionless coordinate $q=(b+b^\dagger)/\sqrt2$, measured from the ground-state minimum. The excited-state minimum lies at $q_e=\sqrt{2S}$, which defines $S$. Shifting $q$ by $q_e$ shifts $b$ by $q_e/\sqrt2=\sqrt S$, so $a=b-\sqrt S$ is the lowering operator of the excited state. Without the common zero-point energy,

$$h_e=\varepsilon a^\dagger a,\qquad h_g=\varepsilon b^\dagger b=\varepsilon(a^\dagger+\sqrt S)(a+\sqrt S).$$

In the lowest excited vibrational state $\langle h_g\rangle=S\varepsilon$. This is the relaxation energy after a vertical transition.

The golden rule weights each transition from level $m$ (population $p_m$) to level $n$ by a squared overlap:

$$A(x)=\sum_{mn}p_m|\langle n_g|m_e\rangle|^2\,\delta\big(x-(n-m)\varepsilon\big).$$

Writing $\delta(y)=\frac1{2\pi}\int dt\,e^{iyt}$ and collecting the sums into a trace gives

$$G(t)=\mathrm{Tr}\big[\rho\,e^{ih_et}e^{-ih_gt}\big],$$

with $\rho$ the thermal state of $h_e$.

**The trace.** Let $D=\exp[-\sqrt S(a^\dagger-a)]$. Then $DaD^\dagger=a+\sqrt S$, so $h_g=Dh_eD^\dagger$ and $e^{-ih_gt}=De^{-ih_et}D^\dagger$. Since $e^{ih_et}ae^{-ih_et}=ae^{-i\varepsilon t}$, with $u=e^{i\varepsilon t}$,

$$G=\langle e^Xe^Y\rangle,\qquad X=-\sqrt S(a^\dagger u-au^*),\quad Y=\sqrt S(a^\dagger-a).$$

The commutator is a number, $[X,Y]=-S(u-u^*)=-2iS\sin\varepsilon t$. Hence $e^Xe^Y=e^{X+Y}e^{-iS\sin\varepsilon t}$, where $X+Y=\beta a^\dagger-\beta^*a\equiv B$ and $\beta=\sqrt S(1-u)$.

The thermal average $F(\lambda)=\langle e^{\lambda B}\rangle$ remains. With $r=e^{-\varepsilon/k_BT}$, the thermal state obeys $a\rho=r\rho a$, so by cyclicity $\langle e^{\lambda B}a\rangle=r\langle ae^{\lambda B}\rangle$. Also $[a,e^{\lambda B}]=\lambda\beta e^{\lambda B}$. Averaging this commutator gives $(1-r)\langle ae^{\lambda B}\rangle=\lambda\beta F$, and since $1/(1-r)=n+1$,

$$\langle ae^{\lambda B}\rangle=(n+1)\lambda\beta F,\qquad \langle a^\dagger e^{\lambda B}\rangle=-n\lambda\beta^*F.$$

The second relation follows in the same way from $\langle e^{\lambda B}a^\dagger\rangle=r^{-1}\langle a^\dagger e^{\lambda B}\rangle$, $[a^\dagger,e^{\lambda B}]=\lambda\beta^*e^{\lambda B}$ and $1/(1-r^{-1})=-n$. Therefore

$$F'(\lambda)=\beta\langle a^\dagger e^{\lambda B}\rangle-\beta^*\langle ae^{\lambda B}\rangle=-\lambda|\beta|^2(2n+1)F,$$

and $F(1)=e^{-|\beta|^2(n+1/2)}$. With $|\beta|^2=2S(1-\cos\varepsilon t)$,

$$G=\exp\big[-S(2n+1)(1-\cos\varepsilon t)-iS\sin\varepsilon t\big],$$

which is the stated exponent for one mode, written with sines and cosines.

**The Poisson limit.** At zero temperature $n=0$, and

$$G=e^{-S}\exp(Se^{-i\varepsilon t})=\sum_{p=0}^\infty e^{-S}\frac{S^p}{p!}e^{-ip\varepsilon t}.$$

The line at $x=p\varepsilon$ has weight $P_p=e^{-S}S^p/p!$. For $S=1.5$ this gives $P_0=0.2231$, $P_1=1.5P_0=0.3347$ and $P_2=\tfrac{1.5}{2}P_1=0.2510$. Overlaps from numerical diagonalisation of the displaced oscillator reproduce these weights.

**A warm mode.** For $n>0$, expand both exponentials and collect terms with $p$ more emissions than absorptions:

$$P_p=e^{-S(2n+1)}\sum_j\frac{[S(n+1)]^{p+j}(Sn)^j}{(p+j)!\,j!}
=e^{-S(2n+1)}\Big(\frac{n+1}{n}\Big)^{p/2}I_p\big(2S\sqrt{n(n+1)}\big).$$

The last step uses the series of the modified Bessel function $I_p$. Because $I_{-p}=I_p$, the weights obey $P_{-p}=e^{-p\varepsilon/k_BT}P_p$.

For $\varepsilon=60$ meV and $S=1.5$ at 300 K, $n=0.109$ and $e^{-S(2n+1)}=0.161$, but the weight at the zero-phonon energy is $P_0=0.208$. The excess comes from events in which the mode gains and loses equal numbers of quanta. In a discrete spectrum these fall on the zero-phonon energy.

**A transform with four points.** Sample $G$ at $\varepsilon t_j=2\pi j/4$ for $S=1.5$, $n=0$. The values are $1$, $e^{-1.5-1.5i}$, $e^{-3}$ and $e^{-1.5+1.5i}$. The inverse discrete transform gives for bin zero

$$\tfrac14\big[1+2e^{-1.5}\cos1.5+e^{-3}\big]=0.270.$$

This is not $P_0$. It is $P_0+P_4+\dots=0.2231+0.0471+\dots$, because four bins cannot distinguish zero phonons from four. Yet the four bins still sum to one, since the sum of an inverse discrete transform is its input at $t=0$, here $G(0)=1$. Unit sum therefore does not show that the grid is long enough.

## Many modes and a continuum

Independent modes have commuting Hamiltonians, so the trace factorises and the exponents add. This gives the opening formula. For a continuum, replace $\sum_kS_k$ by $\int_0^\infty d\varepsilon\,S(\varepsilon)$ and combine emission and absorption in one two-sided density:

$$s(\varepsilon)=S(\varepsilon)(n+1)\ \ (\varepsilon>0),\qquad s(-\varepsilon)=S(\varepsilon)\,n,\qquad
G(t)=\exp\int_{-\infty}^{\infty}d\varepsilon\,s(\varepsilon)(e^{-i\varepsilon t}-1).$$

For smooth, integrable $s$ the oscillating part of the exponent vanishes at large $|t|$, and $G$ tends to the constant

$$W=\exp\Big[-\int_0^\infty d\varepsilon\,S(\varepsilon)(2n+1)\Big].$$

The transform of this constant is $W\delta(x)$, the zero-phonon line. The cancelling events that raised $P_0$ for a single mode now involve slightly different phonons and form part of a smooth background under the line. Single phonons of very low energy also contribute to this background.

The line survives at $T>0$ only if $S(\varepsilon)n$ is integrable at low energy, where $n\approx k_BT/\varepsilon$. For acoustic phonons of wavevector $Q$ coupled through strain, the squared coupling per mode scales as $Q$. Dividing by $\varepsilon^2\propto Q^2$ gives $S_k\propto1/Q$, and a density of modes proportional to $Q^2$ then gives $S(\varepsilon)\propto\varepsilon$. The integral converges. A piezoelectric field is proportional to strain, so its coupling to a change of dipole scales with $Q$ in the same way. A constant $S(\varepsilon)$ at low energy would make the integral diverge, so that $W=0$ at any $T>0$. The delta function would then be lost, although at weak coupling or low temperature a sharp power-law peak would remain in its place.

Expanding the exponential gives $A=W\sum_p s^{*p}/p!$, where $s^{*p}$ is the $p$-fold convolution and $s^{*0}=\delta(x)$. At zero temperature the $p$-phonon term has area $e^{-S}S^p/p!$ whatever the shape of $S(\varepsilon)$. The number of emitted phonons is thus Poisson distributed even when the phonon peaks overlap and cannot be counted in the spectrum.

**Moments.** Since $G(t)=\langle e^{-ixt}\rangle$, expanding $\ln G$ in powers of $-it$ gives the cumulants

$$\kappa_1=\int S\varepsilon\,d\varepsilon,\qquad \kappa_2=\int S\varepsilon^2(2n+1)\,d\varepsilon,\qquad \kappa_3=\int S\varepsilon^3\,d\varepsilon.$$

In odd orders the thermal terms cancel, because $(n+1)-n=1$. Heating broadens $A$ without moving its mean, as long as $E_{\rm ZPL}$ is held fixed.

**From lineshape to photon counts.** The photon emission rate per unit energy is proportional to $E^3A$ at constant refractive index: the density of photon states supplies $E^2$ and the squared field per photon supplies $E$. With $m=E_{\rm ZPL}-\kappa_1$,

$$\langle E^3\rangle=m^3+3m\kappa_2-\kappa_3,\qquad
\text{zero-phonon photon share}=\frac{W E_{\rm ZPL}^3}{\langle E^3\rangle}.$$

The minus sign appears because $x$ and $E$ run in opposite directions.

## The algorithm

1. Choose an energy step $\Delta$ and $N$ points. Set $s_k=\Delta\,s(k\Delta)$, with negative energies stored at the end of the array.
2. Set $s_0=\Delta\,S'(0)k_BT$, the common limit of $s$ from both sides of zero.
3. Form $G_j=\exp[\mathrm{FFT}(s)_j-\sum_ks_k]$ and $W=\exp[-\sum_ks_k]$.
4. Multiply $G_j-W$ by $e^{-\sigma^2t_j^2/2}$ for a Gaussian resolution of standard deviation $\sigma$, where $t_j=2\pi j/(N\Delta)$ and the upper half of the array holds negative times.
5. The inverse FFT divided by $\Delta$ is the sideband density. Add $W$ times the normalised Gaussian for the line.

The FFT here uses $e^{-2\pi ijk/N}$, and its inverse uses the opposite sign with the factor $1/N$. The zero bin cancels in $G_j$, because its phase factor is one, but it changes $W$ and thus the division between line and sideband. The Gaussian factor equals one at $t=0$ and leaves the area unchanged.

## A colour centre in the AlN regime

The parameters are round values for a visible emitter in AlN. They do not describe one identified defect. The phonons stay below the top of the AlN spectrum, roughly 110 meV, and $E_{\rm ZPL}=2000$ meV (619.9 nm). The acoustic part is

$$S_{\rm ac}(\varepsilon)=\frac{6S_a\varepsilon}{\varepsilon_c^2}\Big(1-\frac{\varepsilon^2}{\varepsilon_c^2}\Big)^2,\qquad S_a=0.6,\quad\varepsilon_c=70\ \text{meV}.$$

Two bands of the form $(S_b/w)\cos^2[\pi(\varepsilon-\varepsilon_b)/2w]$, nonzero for $|\varepsilon-\varepsilon_b|<w$, are added. One is a resonance with $S_b=0.4$, $\varepsilon_b=60$ meV, $w=8$ meV; the other is an optical band with $S_b=0.5$, $\varepsilon_b=95$ meV, $w=12$ meV. Here $w$ is also the full width at half maximum (FWHM).

The total is $S=1.5$. The acoustic mean energy is $\tfrac{16}{35}\varepsilon_c=32$ meV, so

$$\kappa_1=0.6(32)+0.4(60)+0.5(95)=90.7\ \text{meV}.$$

With $\Delta=0.25$ meV and $N=8192$ the energy period is 2048 meV, the time step $h/(N\Delta)$ is 2.02 fs and the time span $h/\Delta$ is 16.5 ps. The resolution is 2 meV FWHM.

**Zero-phonon line.** $W$ is 0.223 at 10 K, 0.202 at 77 K and 0.078 at 300 K. Omitting the zero bin at 300 K would give 0.0783 instead of 0.0780. At 10 K the rms width is 81.86 meV and $m=1909.3$ meV, so

$$\langle E^3\rangle=(6.9602+0.0384-0.0005)\times10^9=6.998\times10^9\ \text{meV}^3.$$

The photon share is $0.2227\times8.000/6.998=0.255$. It exceeds $W$ because the factor $E^3$ favours the high-energy line. At 300 K the share is 0.089.

**Sideband.** At 10 K its maximum lies at $x=60$ meV, or 1940 meV (639.1 nm), with density $12.4\times10^{-3}$ per meV. The one-phonon resonance contributes $WS_b/w=11.1\times10^{-3}$ and one acoustic phonon about $0.7\times10^{-3}$. Multiphonon terms, less the smoothing by the resolution, supply the rest.

In units of $10^{-3}$ per meV, the density has a second maximum of 11.1 at $x=95$ meV, from the optical band, and a smaller one of 4.0 near $x=120$ meV, twice the resonance energy. Two resonance phonons give 1.6 of this value, one optical plus one acoustic phonon give 1.5, and other combinations give the rest. A broad maximum of 3.5 also lies near 34 meV, in the acoustic range. Beyond the maximum near 120 meV the density falls to 2.1 at 140 meV and rises again to 4.5 at 155 meV. At the 155 meV maximum, one resonance phonon and one optical phonon add up to $60+95=155$ meV. Their joint term has area $0.2227\times0.4\times0.5=0.045$. Each band has variance $w^2(1/3-2/\pi^2)$, so the convolved peak has standard deviation near 5.3 meV including resolution. A Gaussian of that width has height $3.4\times10^{-3}$ per meV, most of the value found.

At 300 K the spectrum also extends above the zero-phonon energy. The densities at $x=-30$ and $+30$ meV are 1.27 and 4.06 in the same units, with ratio 0.313. Since $s(-\varepsilon)=e^{-\varepsilon/k_BT}s(\varepsilon)$ and the multiphonon convolutions preserve this relation, the expected ratio is $e^{-30/25.85}=0.313$. The symmetric Gaussian resolution does not preserve it. At 2 meV FWHM the change is below the digits shown, while at 10 meV the ratio becomes 0.317.

## Checks that can fail

Direct time integration over the continuous phonon density, without an FFT, gives an area of 1.000000 between $x=-400$ and $1000$ meV at both 10 and 300 K. Its largest difference from the FFT density is $5\times10^{-9}$ per meV, against a cold zero-phonon peak near 0.1 per meV.

For the Poisson limit, a band of 2 meV FWHM at 60 meV with $S=1.5$ was passed through the FFT and integrated peak by peak. The weights for zero to five phonons agree with the Poisson values to the six decimals printed. Three discrete modes at 30, 60 and 95 meV, at 300 K, agree with convolved oscillator overlaps to rounding error.

Shortening the period to 256 meV at 300 K, with $\Delta$ unchanged, leaves the sum at 1.000000 but moves the mean of $x$ from 90.7 to 14.5 meV when the bins are labelled from $-128$ to $128$ meV. The wrong value depends on this labelling, and bins labelled from $-56$ to $200$ meV give about 65 meV. The first moment exposes the wraparound that the sum conceals.

## What a real emitter changes

With $S(\varepsilon)\propto\varepsilon$ at low energy, as here, linear coupling gives the zero-phonon line no thermal width. In a real crystal, coupling quadratic in the coordinates broadens it, and uneven strain broadens an ensemble. At 300 K and 2 meV FWHM the line alone, without the sideband beneath it, is 4.8 times as high as the sideband maximum. If the whole spectrum is instead convolved with a Gaussian of an assumed 10 meV FWHM, this ratio falls to 1.2, although $W$ is unchanged. With the sideband beneath the line included, the two ratios are 5.2 and 1.7. Peak height is therefore a poor measure of zero-phonon weight when the linewidth varies.

Other omissions change $W$ itself. A single mode carrying $S=1.5$, at 0 K and with $q_e$ held fixed, illustrates them. If the excited-state mode energy is $r$ times the ground-state one, the squared overlap of the two Gaussian ground states is

$$W=\frac{2\sqrt r}{1+r}\exp\Big(-\frac{2Sr}{1+r}\Big),$$

which for $r=0.9$ is 8% above $e^{-S}$. A ground-state potential $\varepsilon(q^2/2-aq^3/2+7a^2q^4/24)$ with $a=0.05$ changes $W$ by $+8$% or $-7$%, depending on the direction of displacement. The anharmonic change also depends on how many modes share the displacement: three equal modes with $S=0.5$ each and the same $a$, all displaced in the same direction relative to their cubic terms, give $+12$% or $-11$%.

A dipole $1+\eta(q-q_e)$ also changes $W$, by an amount that depends on the slope $\eta$ and on $S$. The product of the two Gaussians is centred at $q_e/2$, so the amplitude acquires the factor $1-\eta\sqrt{S/2}$. After division by the total strength $1+\eta^2/2$, $W$ changes by $-17$% for $\eta=0.1$ and $+17$% for $\eta=-0.1$. These strengths are assumed, so the percentages measure sensitivity, not known corrections for AlN. Jahn–Teller coupling, the thermal shift of $E_{\rm ZPL}$ and the dispersion of the refractive index are left out. The numerical output below lists the remaining spectral values.

## Computed results

```
ZPL energy 2.000 eV, wavelength 619.9 nm
acoustic: S 0.6, cutoff 70.0 meV
resonance: S 0.4, centre 60.0, FWHM 8.0 meV
optical: S 0.5, centre 95.0, FWHM 12.0 meV
total S 1.50; resolution FWHM 2.0 meV
grid: step 0.25 meV, 8192 points, period 2048 meV
time step 2.019 fs, span 16.54 ps
relaxation energy 90.70 meV
third cumulant of x 5.4973e+05 meV^3
zero-phonon weight at 0 K: 0.22313
zero-phonon weight at 10 K: 0.22273
zero-phonon weight at 77 K: 0.20198
zero-phonon weight at 300 K: 0.07796
same at 300 K, zero bin left out: 0.07833
10 K: rms width 81.86 meV, ZPL photon share 0.25462
10 K: area by quadrature 1.0000003, max FFT difference 4.6e-09 /meV
300 K: rms width 87.74 meV, ZPL photon share 0.08905
300 K: area by quadrature 1.0000001, max FFT difference 1.9e-09 /meV
sideband density (1e-3/meV) at x (meV): cold, warm
  x  -30: 0.000, 1.271
  x    0: 0.152, 3.074
  x   30: 3.492, 4.055
  x   60: 12.428, 7.581
  x   95: 11.135, 6.838
  x  125: 3.163, 3.378
  x  155: 4.504, 3.452
  x  190: 2.814, 2.275
cold sideband maximum of A at x = 60.00 meV
cold photon sideband peak 1.9400 eV, 639.1 nm
single mode 60 meV, S 1.5, 0 K: p, Poisson, FC, FFT
  0: 0.223130 0.223130 0.223130
  1: 0.334695 0.334695 0.334695
  2: 0.251021 0.251021 0.251021
  3: 0.125511 0.125511 0.125511
  4: 0.047067 0.047067 0.047067
  5: 0.014120 0.014120 0.014120
same mode at 300 K: occupation 0.1089
  exp(-S(2n+1)) 0.16096, full weight at ZPL energy 0.20774
three warm modes: max FFT-FC difference 1.7e-16
short period 256 meV: sum 1.000000, mean x 14.54 meV
neglected effects: change of zero-phonon weight at 0 K
  excited mode energy x 0.9: +8.1 %
  Morse-type anharmonicity a = 0.05: +7.8 or -7.3 %
  dipole slope +/-0.1 per unit q: -17.0 or +17.5 %
ZPL height / sideband maximum:
  10 K, FWHM 2 meV: 8.42
  300 K, FWHM 2 meV: 4.83
  300 K, FWHM 10 meV: 1.20
```
